# Enumerating Close-Packed Stackings and SiC Polytypes by Canonical Binary Words

## Definitions and conventions

A close-packed layer is a triangular lattice with basis vectors $\mathbf a_1,\mathbf a_2$ of equal length at 60°. Relative to a reference layer it is displaced sideways by $L\boldsymbol\tau$, where $\boldsymbol\tau=(\mathbf a_1+\mathbf a_2)/3$ and $L=0,1,2$ stands for the letters A, B, C. Since $3\boldsymbol\tau$ is a lattice vector, $L$ is defined modulo 3. Neighbouring layers must have different letters, so each step along the stacking axis $c$ defines a spin

$$s_i=\pm1,\qquad s_i\equiv L_{i+1}-L_i \pmod 3 .$$

The bit 0 denotes $s=+1$ (A→B→C→A) and the bit 1 denotes $s=-1$. The run lengths of equal bits, read cyclically, form the Zhdanov symbol: 0011 is (2 2).

The period $N$ is the smallest number of layers after which the letters repeat without a sideways shift. In SiC a layer is a Si–C bilayer. In the label $NX$, $X$ is C for the cubic stacking, R for the other stackings whose spins repeat after $N/3$ layers, and H for the rest.

The geometry is ideal: equal spacings and regular tetrahedra. Two stackings are the same if a rigid motion, possibly combined with a reflection, carries one onto the other. The task is to list every stacking of period $N$ once.

For SiC, one orientation is fixed: each C atom lies directly above its Si atom, at $3/4$ of the layer spacing. Every SiC crystal can be turned so that this holds. This convention decides whether reversal may be removed.

## Which words describe the same structure

**Cyclic relabelling and translation.** Adding a constant to all letters leaves every $s_i$ unchanged. Starting the count at another layer rotates the word cyclically.

**Global inversion.** A half turn about $c$ through an A site sends $\boldsymbol\tau$ to $-\boldsymbol\tau$, hence $L_i\to-L_i$ and $s_i\to-s_i$. It does not turn the $c$ axis over, so it is allowed for spheres and for SiC.

**Reversal.** The mirror $z\to-z$ gives $L'_i=L_{-i}$, and therefore

$$s'_i\equiv L_{-i-1}-L_{-i}=-(L_{-i}-L_{-i-1})\equiv -s_{-i-1}.$$

The mirror thus reverses the word and also inverts it. A further half turn about $c$ removes the inversion and leaves pure reversal. For identical spheres this is a congruence. In SiC the mirror puts C below Si, which violates the orientation convention.

No other identifications exist. In any stacking except the cubic one, some layer has unlike spins on its two sides, so the layers below and above it carry the same letter. The 12 nearest neighbours of an atom in such a hexagonal layer have one threefold axis, along $c$; an atom in a cubic environment has four. A congruence preserves neighbour sets, so it takes hexagonal sites to hexagonal sites, $c$ to $\pm c$, and layers to layers. Within the plane it preserves the triangular lattice, whose symmetries send $\boldsymbol\tau$ to $\pm\boldsymbol\tau$ modulo lattice vectors. Hence it acts on the letters as $L\to\pm L+t$, combined with a shift of the layer index and possibly a reversal. These are the operations already found.

In SiC a congruence takes Si to Si. It also takes the one Si–C bond parallel to $c$ to the corresponding bond, which points up in both crystals. It therefore cannot turn $c$ over. The equivalences are:

- identical spheres, or the Si sublattice alone: shifts, inversion and reversal, $4N$ operations on words of length $N$;
- SiC: shifts and inversion, $2N$ operations.

A class of the first kind contains one SiC polytype if the reversed word can be reached by shifts and inversion, and two if it cannot. The two are not mirror images of each other. The vertical mirror containing $\boldsymbol\tau$ fixes all three letters, so every one of these crystals is its own mirror image.

## The closure condition

Let $p$ be the smallest period of the spins and $M=\sum_{i=1}^{p}s_i$. If the letters repeat after $N$ layers, so do the spins, and $N=qp$ with integer $q$. The letter shift over these layers is

$$L_{i+qp}-L_i\equiv qM\pmod 3 .$$

The smallest $q$ that makes this zero is 1 if 3 divides $M$, and 3 otherwise. Two searches therefore cover period $N$:

$$p=N,\; M\equiv0;\qquad\text{and, if }3\mid N,\quad p=N/3,\; M\not\equiv0 \pmod 3 .$$

The second search supplies the cubic stacking 3C from the word 0, and 9R from the word 001. The allowed operations preserve $p$ and change $M$ at most in sign, so no class appears in both searches.

## The canonical word

A word is primitive if it is not a repetition of a shorter word. Words are ordered lexicographically with $0<1$, and a prefix precedes its extensions. The canonical word of a class is its smallest primitive spin word, taken over all rotations of

$$w,\quad \bar w,\quad w^{R},\quad \bar w^{R},$$

where the bar exchanges 0 and 1 and $R$ reverses the order. For SiC only $w$ and $\bar w$ are used.

The canonical word is primitive and smaller than its other rotations. Such a word is called a Lyndon word. It suffices to generate the Lyndon words of length $p$, discard those that fail the closure condition, and accept $w$ if no allowed image has a smaller rotation. A class is finite and has one smallest member. That member is generated and accepted; every other member is rejected because a smaller one exists. There are thus no omissions and no duplicates, and earlier words need not be stored.

### Generating Lyndon words

The generator starts with $w=0$ and repeats three operations:

1. Repeat $w$ periodically and cut the result at length $p$; call it $x$.
2. Delete all trailing 1s of $x$. If nothing remains, stop.
3. Change the last remaining letter, a 0, to 1. The result $y$ is the next $w$.

Words of length $p$ are passed on; shorter ones serve as intermediate steps. To show that none is missed, an equivalent property is needed: *a word is Lyndon if and only if each of its proper suffixes is larger than the word itself.*

Suppose first that every proper suffix $z$ of $v$ exceeds $v$. Then $z$ is not a prefix of $v$, so the two differ at a letter where $z$ is larger. The rotation beginning with $z$ is then larger than $v$, and $v$ is Lyndon.

Conversely, let $v=tz$ be Lyndon. Its rotation satisfies $zt>tz$. If $z$ is not a prefix of $v$, the first difference lies within $z$, and $z>v$. If $z$ were a prefix, then $v=zr$ with $|r|=|t|$. From $zt>v=zr$ follows $t>r$, whereas the rotation $rz>v=tz$ requires $r\ge t$. This is a contradiction.

**No Lyndon word is skipped up to $x$.** Let $v$ be Lyndon, $|v|\le p$, and $w<v\le x$. Because $x$ begins with $w$, a difference between $v$ and $w$ within $w$ would make $v>x$. Hence $v=wz$ with $z$ non-empty. If $v$ is a prefix of $x$, periodicity makes $z$ a prefix of $v$, so $z<v$. If $v$ first falls below $x$ at some later letter, then $z$ falls below the beginning of $x$ at the corresponding earlier letter, where $v$ still agrees with $x$; again $z<v$. Both cases contradict the suffix property.

**No Lyndon word is skipped between $x$ and $y$.** A word $v>x$ with $|v|\le p$ first differs from $x$ where $x$ has 0 and $v$ has 1. The later this position, the smaller $v$ can be. The last 0 of $x$ gives the smallest possible beginning, which is $y$.

**The word $y$ is Lyndon.** Let $y$ have length $j$, and let $z$ be its suffix starting at position $m+1$. It equals $x_{m+1}\dots x_j$ except that its last letter is 1 instead of 0, so it is larger than that segment. The segment is at least $x_1\dots x_{j-m}$, because no shift of a periodically repeated Lyndon word is smaller than the unshifted sequence. Since $y$ agrees with $x$ before position $j$, it follows that $z>y$.

### A complete small case

For $N=6$, the search with $p=2$ meets 01, which has $M=0$ and is rejected there. With $p=6$, the Lyndon words with $M\equiv0$ are 000111, 001011 and 001101. The complement of the third is 110010, which has the rotation 001011. This is smaller than 001101, so the third word is rejected. Two classes remain, (3 3) and (2 1 1 2). The first is the stacking usually meant by 6H; the letter H and the period alone do not identify a structure.

## An independent count

An omitted class cannot be seen by inspecting a list. The number of classes can be found without generating canonical words. Let $a(n)$ be the number of words of length $n$ with spin sum divisible by 3, and let $\omega=e^{2\pi i/3}$. The average of $\omega^{tM}$ over $t=0,1,2$ is 1 if 3 divides $M$ and 0 otherwise. Hence

$$a(n)=\frac13\sum_{t=0}^{2}(\omega^t+\omega^{-t})^n=\frac{2^n+2(-1)^n}{3},$$

because $\omega+\omega^{-1}=-1$.

Let a group of $|G|$ operations act on these closed words, and count the pairs consisting of an operation and a word it fixes. A word in an orbit of size $m$ is fixed by $|G|/m$ operations, so each orbit contributes $|G|$ pairs. The number of orbits is therefore the sum of the fixed-word counts divided by $|G|$. The counts are as follows.

**Shift by $k$.** Put $g=\gcd(k,N)$, with $g=N$ for $k=0$, and $r=N/g$. A fixed word is a block $u$ of length $g$ repeated $r$ times, with spin sum $r\sum u$. If 3 divides $r$, all $2^g$ blocks qualify; otherwise $a(g)$ do.

**Shift with inversion.** The condition is $s_{i+k}=-s_i$. After $r$ applications the index returns, so $s_i=(-1)^rs_i$ and $r$ must be even. Each of the $g$ index cycles then alternates in sign, has zero sum and has one free sign. There are $2^g$ fixed words for even $r$, and none for odd $r$.

**Reversal,** $s_{e-i}=s_i$ with $e=0,\dots,N-1$. For odd $N$ one index is fixed and $(N-1)/2$ pairs remain. If $\sigma$ is the spin at the fixed index and $\Sigma$ the sum of one spin from each pair, the condition is $\sigma+2\Sigma\equiv\sigma-\Sigma\equiv0$. Renaming the signs of the pairs gives $a((N+1)/2)$ words. For even $N$, half of the values of $e$ leave no index fixed and give $a(N/2)$ words; the other half leave two fixed and give $a(N/2+1)$.

**Reversal with inversion,** $s_{e-i}=-s_i$. A fixed index would require $s=-s$. Only the $N/2$ cases with even $N$ and no fixed index contribute, each with $2^{N/2}$ words of zero sum.

For even $N$ with $h=N/2$, the alternating terms cancel in $a(h)+a(h+1)=(2^h+2^{h+1})/3=2^h$. The total contribution of all reversing operations is therefore

$$R(N)=\begin{cases}N\,2^{N/2}, & N\text{ even},\\[2pt] N\,a\!\left(\frac{N+1}{2}\right), & N\text{ odd}.\end{cases}$$

With $S(N)$ the total from shifts, with and without inversion, the orbit numbers are

$$T_{\rm SiC}=\frac{S}{2N},\qquad T_{\rm sph}=\frac{S+R}{4N}.$$

A closed word of length $N$ may describe a stacking with a shorter period $d$ dividing $N$. Thus $T(N)=\sum_{d\mid N}P(d)$, and the number with exact period $N$ is

$$P(N)=T(N)-\sum_{d\mid N,\;d<N}P(d).$$

## Period nine, worked through

For $N=9$, the zero shift fixes $a(9)=(512-2)/3=170$ words. The shifts by 3 and 6 have $g=3$, $r=3$ and fix $2^3=8$ words each. The other six shifts have $g=1$, $r=9$ and fix 2 each. Since $r$ is always odd, inversion adds nothing:

$$S=170+2\cdot8+6\cdot2=198,\qquad R=9\,a(5)=9\cdot10=90 .$$

The orbit numbers are $198/18=11$ for SiC and $(198+90)/36=8$ for spheres. Each includes 3C, the one stacking whose period is a proper divisor of 9. Its removal leaves 10 SiC polytypes and 7 sphere stackings.

The algorithm finds the same seven classes:

| Word | Run lengths | Words in orbit | SiC polytypes |
|---|---|---:|---:|
| 001 | (2 1) | 6 | 1 |
| 000000111 | (6 3) | 18 | 1 |
| 000001011 | (5 1 1 2) | 36 | 2 |
| 000010011 | (4 1 2 2) | 36 | 2 |
| 000010101 | (4 1 1 1 1 1) | 18 | 1 |
| 000100011 | (3 1 3 2) | 18 | 1 |
| 000100101 | (3 1 2 1 1 1) | 36 | 2 |

The orbit sizes give a second balance: $6+3\cdot18+3\cdot36=168$. Adding the two cubic words, all 0 and all 1, gives 170, the number of closed words.

A layer is hexagonal where the spin changes. Except for the cubic stacking, which has no such layer, the fraction of hexagonal layers is therefore the number of runs divided by $p$. It is $2/9=0.22$ for (6 3) and $2/3=0.67$ for 9R, but also 0.67 for (4 1 1 1 1 1) and (3 1 2 1 1 1). Period and hexagonal fraction together therefore do not identify a polytype.

## Errors of method and of estimate

The enumeration uses integers and has no rounding error. Its possible errors are a wrong equivalence, a wrong closure rule, or an identification test that cannot resolve two structures.

### Removing reversal in SiC

Up to $N=8$ both counts agree. At $N=9$, treating SiC as spheres loses 3 of 10 polytypes, an error of 30% relative to the correct count. At $N=10$ it loses 2 of 18, or 11%, and at $N=11$ it loses 10 of 31, or 32%.

The alternation follows from the number of sphere classes that reversal leaves unsplit. Counting shorter periods as well, this number is

$$2T_{\rm sph}-T_{\rm SiC}=\frac{R}{2N}=\begin{cases}2^{N/2-1},&N\text{ even},\\ \tfrac12a\!\left(\frac{N+1}{2}\right),&N\text{ odd}.\end{cases}$$

For $N=10$ it is 16; removing 2H and 5H leaves 14 unsplit classes. For $N=11$ it is $a(6)/2=11$. The even period has more unsplit classes although it has fewer polytypes.

For large $N$ the zero shift dominates:

$$P_{\rm SiC}(N)\simeq\frac{2^N}{6N},\qquad P_{\rm sph}(N)\simeq\frac{2^N}{12N}+\frac{R(N)}{4N}.$$

A nonzero shift has $g\le N/2$, so it fixes at most $2^{N/2}$ words without inversion and as many with it. After division by the group order, all these shifts together contribute at most of order $2^{N/2}$, as do the shorter periods. The relative error of the estimates is thus at most of order $N2^{-N/2}$. For $N=18$ they give 2427 and $1214+128=1342$, against the exact 2438 and 1343; the first is low by 0.4% of the exact value. The ratio of the two counts tends to 2, so the loss caused by removing reversal tends to half of all SiC polytypes. At $N=18$ it is $1095/2438$, or 45%.

### Identifying structures by distances

Interatomic distances may seem a safer criterion than words, but they can fail. Whether a given distance occurs between two layers depends on their separation $n$ and on whether their letters agree. The two unequal cases, $L_{i+n}-L_i=\pm1$, are related by a half turn and give equal distances. Reversal preserves the number of layers $i$ with $L_{i+n}=L_i$. Pooled over all sites, the Si–Si and Si–C distances of reversal partners therefore coincide.

Distances seen from individual Si sites carry more information. For layer $i$ define

$$D_i=\{n \bmod 9:\;L_{i+n}=L_i\}.$$

Reversal at fixed polarity replaces these sets by their negatives. The word 000001011 has the letters 0 1 2 0 1 2 1 2 1. Layer 2, counted from zero, has $D=\{0,3,5\}$. Its negative $\{0,4,6\}$ does not occur, since the other layers with letter 2 have $\{0,2,6\}$ and $\{0,4,7\}$, and the remaining layers have sets of two or four elements. The computed Si–C site distances of this pair indeed differ.

For 000100101 the letters are 0 1 2 0 2 0 1 0 1, and the sets are

- letter 0: $\{0,3,5,7\}$, $\{0,2,4,6\}$, $\{0,2,4,7\}$, $\{0,2,5,7\}$;
- letter 1: $\{0,5,7\}$, $\{0,2,4\}$, $\{0,2,7\}$;
- letter 2: $\{0,2\}$, $\{0,7\}$.

Modulo 9, negation exchanges the first two sets, the next two, the first two with letter 1, and the two with letter 2; it leaves $\{0,2,7\}$ unchanged. The whole collection is preserved, so Si–C site distances cannot separate this pair at any range. The calculation, with a finite cutoff, likewise finds no difference. The crystals are nevertheless distinct. In (3 1 2 1 1 1) the run of length 2 is the second after the run of length 3, while in the partner (3 1 1 1 2 1) it is the fourth. Shifts and inversion only rotate the list of runs cyclically and cannot change this. Equal distance lists therefore do not prove that two polytypes are equal.

### Verification and cost

For $N=2$ to 12, the canonical words were compared with an exhaustive search over letter sequences, in which all letter permutations, shifts and, for spheres, reversals were applied directly. Both lists agreed class by class. Up to $N=18$, the lengths of the lists agreed with the orbit count. The numerical output contains both sequences.

A primitive word has $p$ distinct rotations, of which one is Lyndon, so the generator passes on at most $2^p/p$ words. For $p=18$ there are 14532 instead of 262144. Comparing all rotations letter by letter takes at most of order $p^2$ operations per word. If the rotations are formed one at a time, the working memory grows in proportion to $p$; storing them all together, as the program does for simplicity, takes memory of order $p^2$. The number of polytypes itself grows exponentially, so a complete list becomes impractical at long periods however efficient the test. The orbit count remains cheap there, but supplies no structures.

The list states which periodic stackings are geometrically possible. It does not rank their energies or predict which will grow, and it does not cover stackings without a period or layers that contain lateral domain boundaries.

## Computed values

```
Classes with short periods (period in layers, word, run lengths):
  2H  01  (1 1)
  3C  0  (infinite run)
  4H  0011  (2 2)
  5H  00001  (4 1)
  6H  000111  (3 3)
  6H  001011  (2 1 1 2)
Period 9 layers: word, runs, spin sum, hexagonal fraction,
  orbit size (words), SiC crystals in class:
  9R 001 (2 1) M=1 h=0.6667 orbit=6 SiC=1
  9H 000000111 (6 3) M=3 h=0.2222 orbit=18 SiC=1
  9H 000001011 (5 1 1 2) M=3 h=0.4444 orbit=36 SiC=2
  9H 000010011 (4 1 2 2) M=3 h=0.4444 orbit=36 SiC=2
  9H 000010101 (4 1 1 1 1 1) M=3 h=0.6667 orbit=18 SiC=1
  9H 000100011 (3 1 3 2) M=3 h=0.4444 orbit=18 SiC=1
  9H 000100101 (3 1 2 1 1 1) M=3 h=0.6667 orbit=36 SiC=2
All nine-bit words: 512; closed words: 170
Closed words of exact period 9: 168; cubic words: 2
Reversal partners at fixed polarity (canonical SiC words):
  000001011 (5 1 1 2) and 000001101 (5 2 1 1); Si-C site distances differ: True
  000010011 (4 1 2 2) and 000011001 (4 2 2 1); Si-C site distances differ: True
  000100101 (3 1 2 1 1 1) and 000101001 (3 1 1 1 2 1); Si-C site distances differ: False
Threefold axes, cubic / hexagonal site: 4 / 1
Number of classes: period (layers), spheres, SiC:
   2      1      1
   3      1      1
   4      1      1
   5      1      1
   6      2      2
   7      3      3
   8      6      6
   9      7     10
  10     16     18
  11     21     31
  12     43     59
  13     63    105
  14    129    198
  15    203    365
  16    404    688
  17    685   1285
  18   1343   2438
Smallest period with different counts: 9 layers
Lyndon words of length 18: 14532; all words: 262144
```
